# Loss, fluctuating currents and the imaginary part of the Green tensor: a program that tests the result

```python
"""Loss identity for the electromagnetic Green tensor G.

curl curl G - k0^2 eps G = I delta, time factor exp(-i omega t), k0 = omega/c.
Reciprocal matter: k0^2 int G eps'' G^dagger + outgoing surface term = Im G.
Thermal currents S_j = 2 omega eps0 eps'' Theta then give the equilibrium
field spectrum S_E = 2 omega mu0 Theta Im G. K is the wavevector along a
surface, kz the normal one in vacuum, k2 the normal one in matter, d the height.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.optimize import brentq


def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return a + (b - a) * (x + 1) / 2, w * (b - a) / 2


# ---------- Direct three-dimensional integral in uniform lossy matter ----------
def green_parts(k, R):
    """G = a I + b n n away from the source."""
    y = k * R
    f = np.exp(1j * y) / (4 * np.pi * R)
    return f * (1 + 1j / y - 1 / y**2), f * (-1 - 3j / y + 3 / y**2)


def volume_identity(eps, sep):
    """Return (xx, zz) of the loss integral, Im G, and the contact part; k0=1."""
    k = np.sqrt(eps)
    edges = [0, sep / 4, sep / 2]
    while edges[-1] < 18 / k.imag:
        edges.append(2 * edges[-1])
    half = np.zeros(2, complex)
    for lo, hi in zip(edges[:-1], edges[1:]):
        for R, wR in zip(*gauss(lo, hi, 28)):
            mu, wm = gauss(-1, min(1, sep / (2 * R)), 40)
            R2 = np.sqrt(R**2 + sep**2 - 2 * R * sep * mu)
            n2z = (R * mu - sep) / R2
            dot = (R - sep * mu) / R2
            a, b = green_parts(k, R)
            a2, b2 = np.conj(green_parts(k, R2))
            zz = a*a2 + b*a2*mu**2 + a*b2*n2z**2 + b*b2*dot*mu*n2z
            tr = 3*a*a2 + b*a2 + a*b2 + b*b2*dot**2
            weight = 2 * np.pi * R**2 * wR * wm
            half += [np.sum(weight * (tr - zz) / 2), np.sum(weight * zz)]
    a, b = green_parts(k, sep)
    g = np.array([a, a + b])
    contact = 2 * eps.imag * np.real(-np.conj(g) / (3 * k**2))
    return 2 * eps.imag * half.real + contact, g.imag, contact


SEP = 0.8
vol, img, contact = volume_identity(2 + 1.5j, SEP)
assert np.allclose(vol, img, rtol=1e-5, atol=1e-8)
assert np.max(abs(contact / img)) > 0.01
weak, weak_img, _ = volume_identity(1 + 0.002j, SEP)
a0, b0 = green_parts(1.0, SEP)
vac_img = np.array([a0, a0 + b0]).imag
assert np.allclose(weak, weak_img, rtol=1e-4)
assert np.allclose(weak, vac_img, rtol=0.02)  # residual is first order in loss
mu, wm = gauss(-1, 1, 40)
phase = np.cos(mu * SEP) * wm / (8 * np.pi)
far = np.array([np.sum(phase * (1 + mu**2) / 2), np.sum(phase * (1 - mu**2))])
assert np.allclose(far, vac_img, rtol=1e-10)


# ---------- Full tensor identity above an absorbing half-space ----------
def fresnel(k0, K2, kz, eps):
    k2 = np.sqrt(eps * k0**2 - K2)
    return (kz - k2) / (kz + k2), (eps*kz - k2) / (eps*kz + k2), k2


def halfspace_error(K, eps=-2 + 0.7j, z=0.7, zp=0.3):
    """k0=1. Return relative errors with and without the far-surface term."""
    kz = np.sqrt(1 - K**2 + 0j)
    rs, rp, k2 = fresnel(1, K**2, kz, eps)
    up, down = np.array([-kz, 0, K]), np.array([kz, 0, K])
    n = np.sqrt(eps)
    inside = np.array([-k2, 0, K]) / n
    yy = np.diag([0, 1, 0]).astype(complex)

    def upper(z1, z2):
        p = up if z1 > z2 else down
        free = (yy + np.outer(p, p)) * np.exp(1j * kz * abs(z1 - z2))
        back = (rs*yy + rp*np.outer(up, down)) * np.exp(1j * kz * (z1 + z2))
        return 1j / (2 * kz) * (free + back)

    def from_body(z1, s):
        amp = yy / (kz + k2) + n * np.outer(up, inside) / (k2 + eps * kz)
        return 1j * amp * np.exp(1j * kz * z1 - 1j * k2 * s)

    def from_far(z1):
        e = np.exp(1j * kz * z1)
        pvec = down / e + rp * up * e
        return 1j / (2*kz) * (yy * (1/e + rs*e) + np.outer(pvec, down))

    left = (upper(z, zp) - upper(zp, z).conj().T) / 2j
    body = np.zeros((3, 3), complex)
    for s, w in zip(*gauss(-18 / k2.imag, 0, 80)):
        body += w * eps.imag * from_body(z, s) @ from_body(zp, s).conj().T
    outer = np.zeros((3, 3), complex)
    if K < 1:
        outer = kz.real * from_far(z) @ from_far(zp).conj().T
    size = np.linalg.norm(left)
    return (np.linalg.norm(left - body - outer) / size,
            np.linalg.norm(left - body) / size)


prop_err, prop_missing = halfspace_error(0.6)
evan_err, _ = halfspace_error(2.5)
assert prop_err < 1e-9 and evan_err < 1e-9 and prop_missing > 0.1


# ---------- Graded absorbing slab, s polarization, from its wave equation ----------
K, L, z0 = 0.5, 3.0, 1.1
kz = np.sqrt(1 - K**2)


def graded(z):
    return 1 + (2 + 0.8j) * np.sin(np.pi * z / L)**2


def wave(z, u):
    return [u[1], (K**2 - graded(z)) * u[0]]


opts = dict(rtol=1e-10, atol=1e-12, dense_output=True)
left = solve_ivp(wave, (0, L), [1 + 0j, -1j * kz], **opts).sol
right = solve_ivp(wave, (L, 0), [1 + 0j, 1j * kz], **opts).sol
ul, ur = left(z0), right(z0)
norm = ul[1] * ur[0] - ul[0] * ur[1]
loss = 0.0
for lo, hi in ((0, z0), (z0, L)):
    zs, ws = gauss(lo, hi, 60)
    g = (left(zs)[0]*ur[0] if hi == z0 else ul[0]*right(zs)[0]) / norm
    loss += np.sum(ws * graded(zs).imag * abs(g)**2)
escape = kz * (abs(ur[0] / norm)**2 + abs(ul[0] / norm)**2)
slab_img = (ul[0] * ur[0] / norm).imag
assert abs(loss + escape - slab_img) < 1e-6 * slab_img

# ---------- Reciprocity is needed for the elementwise imaginary part ----------
qv = np.array([0.3, 0.4, 1.2])
mismatch = []
for gyro in (0.0, 0.9 + 0.2j):
    e = np.diag([2 + 0.6j, 2 + 0.6j, 1.5 + 0.5j])
    e[0, 1], e[1, 0] = -1j * gyro, 1j * gyro
    if gyro == 0:
        e[0, 1] = e[1, 0] = 0.3 + 0.1j
    G = np.linalg.inv(qv @ qv * np.eye(3) - np.outer(qv, qv) - e)
    eloss = (e - e.conj().T) / 2j
    assert np.min(np.linalg.eigvalsh(eloss)) > 0
    noise = G @ eloss @ G.conj().T
    assert np.allclose(noise, (G - G.conj().T) / 2j)
    mismatch.append(np.linalg.norm(noise - G.imag) / np.linalg.norm(noise))
assert mismatch[0] < 1e-12 and mismatch[1] > 0.05

# ---------- Thermal oscillators: complete diagonalization against noise ----------
# Three scalar field sites, two with baths; hbar = kB = 1.
stiff = np.array([[2., -1, 0], [-1, 2, -1], [0, -1, 2]])
gam, cut, nb, temp = np.array([0.5, 0, 1.0]), 30.0, 600, 0.3
nu = (np.arange(nb) + 0.5) * cut / nb
V = np.zeros((3 + 2 * nb, 3 + 2 * nb))
V[:3, :3] = stiff
for j, site in enumerate((0, 2)):
    c = nu * np.sqrt(2 * gam[site] * cut / nb / np.pi)
    idx = 3 + j * nb + np.arange(nb)
    V[idx, idx] = nu**2
    V[site, idx] = V[idx, site] = -c
    V[site, site] += np.sum(c**2 / nu**2)
w2, vec = np.linalg.eigh(V)
assert w2[0] > 0
freq = np.sqrt(w2)
theta = freq / 2 / np.tanh(freq / (2 * temp))
equilibrium = (vec[:3] * theta / w2) @ vec[:3].T
driven = np.zeros((3, 3))
for lo, hi in ((0, 1), (1, 2), (2, 3), (3, 6), (6, 15), (15, cut)):
    for w, dw in zip(*gauss(lo, hi, 60)):
        memory = gam * w * (np.log((cut - w) / (cut + w)) / np.pi + 1j)
        D = np.linalg.inv(stiff - w**2 * np.eye(3) - np.diag(memory))
        th = w / 2 / np.tanh(w / (2 * temp))
        driven += dw / np.pi * (D @ np.diag(2*th*gam) @ D.conj().T).real
bath_err = np.max(abs(driven - equilibrium)) / np.max(equilibrium)
assert bath_err < 2e-4  # finite bath spacing and cutoff

# ---------- Worked example: rough parameters of a silicon-carbide-like crystal ----
TO, LO, DAMP, EINF = 98.0, 120.0, 0.6, 6.7   # meV, meV, meV, none
T, d = 300.0, 100e-9                         # K, m
MEV = 1e-3 * sc.e
KPM = MEV / (sc.hbar * sc.c)                 # wavevector per meV


def permittivity(E, damp=DAMP, to=TO, lo=LO):
    return EINF * (1 + (lo**2 - to**2) / (to**2 - E**2 - 1j * E * damp))


def traces(E, height, damp=DAMP):
    """Evanescent electric, evanescent magnetic, propagating body part, in 1/m."""
    E = np.atleast_1d(E).astype(float)[:, None]
    k0, eps = E * KPM, permittivity(E, damp)
    x = np.linspace(0, 1, 1500)
    start = np.log(1e-4 * k0)
    span = np.log(20 / height) - start
    q = np.exp(start + span * x)
    rs, rp, _ = fresnel(k0, k0**2 + q**2, 1j * q, eps)
    weight = span * q * np.exp(-2 * q * height) / (4 * np.pi)
    big = 1 + 2 * q**2 / k0**2
    el = trapezoid(weight * (rs.imag + big * rp.imag), x, axis=1)
    mag = trapezoid(weight * (rp.imag + big * rs.imag), x, axis=1)
    t, wt = gauss(0, 1, 80)
    rs, rp, _ = fresnel(k0, k0**2 * (1 - t**2), k0 * t, eps)
    prop = k0[:, 0] * ((2 - abs(rs)**2 - abs(rp)**2) @ wt) / (8 * np.pi)
    return el, mag, prop


def current_channel(kz, k0, eps, height, depth=np.inf):
    """Sum over currents down to a given depth for one surface wavevector."""
    K2 = (k0**2 - kz**2).real
    k2 = np.sqrt(eps * k0**2 - K2)
    s = 1 / abs(kz + k2)**2
    p = (abs(kz)**2 + K2) * (abs(k2)**2 + K2) / (k0**4*abs(k2 + eps*kz)**2)
    layer = (1 - np.exp(-2 * k2.imag * depth)) / (2 * k2.imag)
    return k0**2*eps.imag * (s + p) * layer * np.exp(-2*kz.imag*height)


def density(E, trace, temperature=T):
    """Thermal electric energy density per meV, J/m^3/meV."""
    w = E * MEV / sc.hbar
    mean = E * MEV / np.expm1(E * MEV / (sc.k * temperature))
    return w / (np.pi * sc.c**2) * mean * trace * MEV / sc.hbar


Eres = np.sqrt((EINF * LO**2 + TO**2) / (EINF + 1))
k0, eps = Eres * KPM, permittivity(Eres)
el, mag, prop = (v[0] for v in traces(Eres, d))


def evanescent_currents(depth):
    return quad(lambda x: x / (2*np.pi*d**2) * current_channel(
        1j * x / d, k0, eps, d, depth), 0, 20, limit=300, epsrel=1e-9)[0]


cur_ev = evanescent_currents(np.inf)
cur_prop = quad(lambda t: k0**2 * t / (2*np.pi) * current_channel(
    complex(k0 * t), k0, eps, d), 0, 1, epsrel=1e-9)[0]
assert abs(cur_ev / el - 1) < 1e-4 and abs(cur_prop / prop - 1) < 1e-5
depth90 = brentq(lambda D: evanescent_currents(D) / cur_ev - 0.9, 1e-9, 2e-6)


def static_trace(height):
    return ((eps - 1) / (eps + 1)).imag / (8 * np.pi * k0**2 * height**3)


assert abs(traces(Eres, 10e-9)[0][0] / static_trace(10e-9) - 1) < 2e-3

black = 4 * sc.Stefan_Boltzmann * T**4 / sc.c
vac = quad(lambda E: density(E, E * KPM / (2*np.pi)), 1e-6, 1200,
           limit=200, epsabs=0)[0]
assert abs(vac / (black / 2) - 1) < 1e-6

grid = np.concatenate([np.arange(2, 90, 1.), np.arange(90, 125, 0.1),
                       np.arange(125, 501, 1.)])
sel, smag, sprop = traces(grid, d)
u_ev = trapezoid(density(grid, sel), grid)
u_mag = trapezoid(density(grid, smag), grid)
u_prop = trapezoid(density(grid, sprop), grid)
peak = grid[np.argmax(density(grid, sel))]
assert abs(peak - Eres) < 0.3
band = (grid > 110) & (grid < 125)
u_band = trapezoid(density(grid, sel)[band], grid[band])

# Sizes of some neglected effects. For carriers only the shift of the phonon
# resonance is estimated; their own surface plasmon can hold far more thermal energy.
# For anisotropy only the axial TO is varied; the axial LO moves the resonance more.
d2 = traces(grid, d, 2 * DAMP)[0]
peak_ratio = np.max(density(grid, d2)) / np.max(density(grid, sel))
u_ratio = trapezoid(density(grid, d2), grid) / u_ev
assert 0.4 < peak_ratio < 0.6 and abs(u_ratio - 1) < 0.15
rough = (traces(Eres, d + 5e-9)[0][0] + traces(Eres, d - 5e-9)[0][0]) / (2*el)
lattice = 0.44e-9
nonlocal_shift = TO * (1.5 / d * lattice)**2 / 8
carriers, mass = 1e23, 0.4 * sc.m_e
plasma = sc.hbar * np.sqrt(carriers*sc.e**2 / (sc.epsilon_0*mass)) / MEV
slope = (permittivity(Eres + .01, 0) - permittivity(Eres - .01, 0)).real / .02
carrier_shift = (plasma / Eres)**2 / slope
axis_res = brentq(lambda E: (permittivity(E, 0) *
                             permittivity(E, 0, TO - 1)).real - 1, 110, 119.9)
cool = trapezoid(density(grid, sel, T - 10), grid) / u_ev
length60 = 1 / (2 * 60 * KPM * np.sqrt(permittivity(60.0)).imag)
sigma = Eres * MEV / sc.hbar * sc.epsilon_0 * eps.imag
mean_th = Eres / np.expm1(Eres * MEV / (sc.k * T))

print("TESTS (k0 = 1 where lengths are scaled)")
print(f"Uniform matter eps=2+1.5i, separation {SEP}: xx, zz")
print(f"  loss integral          {vol[0]:.7f} {vol[1]:.7f}")
print(f"  Im G                   {img[0]:.7f} {img[1]:.7f}")
print(f"  contact part included  {contact[0]:.7f} {contact[1]:.7f}")
print(f"Loss 0.002, integral     {weak[0]:.7f} {weak[1]:.7f}")
print(f"Vacuum Im G              {vac_img[0]:.7f} {vac_img[1]:.7f}")
print(f"Half-space, K=0.6: relative deficit without far term {prop_missing:.4f}")
print(f"Graded slab: absorbed {loss:.6f}, escaping {escape:.6f}")
print(f"Graded slab: Im g {slab_img:.6f}")
print(f"Gyrotropic matter: relative error of using Im G {mismatch[1]:.4f}")
print(f"Oscillator bath: relative discrepancy {bath_err:.1e}")
print("EXAMPLE INPUTS")
print(f"Phonon energies TO, LO; damping: {TO:.1f}, {LO:.1f}; {DAMP:.1f} meV")
print(f"High-frequency permittivity {EINF:.1f}")
print(f"Temperature {T:.0f} K, height {d*1e9:.0f} nm")
print("AT THE SURFACE RESONANCE")
print(f"Energy {Eres:.3f} meV")
print(f"Permittivity {eps.real:.4f} + {eps.imag:.4f} i")
print(f"k0 d {k0*d:.5f}")
print(f"Local noise conductivity {sigma:.2f} S/m")
print(f"Thermal mean oscillator energy {mean_th:.4f} meV")
print(f"Zero-point energy {Eres/2:.3f} meV")
print(f"Evanescent Tr Im G from currents    {cur_ev:.6e} 1/m")
print(f"Evanescent Tr Im G from reflection  {el:.6e} 1/m")
print(f"Near-field limit                    {static_trace(d):.6e} 1/m")
print(f"Propagating part from body          {prop:.4e} 1/m")
print(f"Vacuum Tr Im G                      {k0/(2*np.pi):.4e} 1/m")
print(f"Ratio evanescent/vacuum {el/(k0/(2*np.pi)):.4e}")
print(f"Depth supplying 90 percent {depth90*1e9:.1f} nm")
print("THERMAL ENERGY DENSITY, 2 to 500 meV")
print(f"Electric, evanescent         {u_ev*1e6:.3f} uJ/m3")
print(f"  of which 110 to 125 meV    {u_band*1e6:.3f} uJ/m3")
print(f"Electric, propagating, body  {u_prop*1e6:.3f} uJ/m3")
print(f"Electric, blackbody          {vac*1e6:.3f} uJ/m3")
print(f"Evanescent/blackbody electric ratio {u_ev/vac:.2f}")
print(f"Spectral peak {peak:.1f} meV")
print("NEGLECTED EFFECTS")
print(f"Magnetic/electric evanescent energy {u_mag/u_ev:.5f}")
print(f"Height +-5 nm: mean resonant Tr Im G ratio {rough:.4f}")
print(f"Damping doubled: grid-sampled peak ratio {peak_ratio:.3f}, energy ratio {u_ratio:.3f}")
print(f"Nonlocal shift, lattice {lattice*1e9:.2f} nm: {nonlocal_shift:.1e} meV")
print(f"Carriers {carriers/1e6:.0e} cm^-3, mass {mass/sc.m_e:.1f} m_e:")
print(f"  plasma energy {plasma:.2f} meV, phonon resonance shift only {carrier_shift:.3f} meV")
print(f"Axial TO lower by 1 meV, LO fixed: resonance shift {axis_res-Eres:.3f} meV")
print(f"Surface 10 K cooler: energy ratio {cool:.4f}")
print(f"Absorption length at 60 meV {length60*1e6:.1f} um")
print("all good")
```

Running it gives:

```
TESTS (k0 = 1 where lengths are scaled)
Uniform matter eps=2+1.5i, separation 0.8: xx, zz
  loss integral          0.0737913 -0.0232896
  Im G                   0.0737913 -0.0232896
  contact part included  0.0342839 -0.0542008
Loss 0.002, integral     0.0467588 0.0490817
Vacuum Im G              0.0464902 0.0497330
Half-space, K=0.6: relative deficit without far term 0.9120
Graded slab: absorbed 0.099367, escaping 0.194922
Graded slab: Im g 0.294288
Gyrotropic matter: relative error of using Im G 1.3007
Oscillator bath: relative discrepancy 9.4e-10
EXAMPLE INPUTS
Phonon energies TO, LO; damping: 98.0, 120.0; 0.6 meV
High-frequency permittivity 6.7
Temperature 300 K, height 100 nm
AT THE SURFACE RESONANCE
Energy 117.376 meV
Permittivity -0.9978 + 0.1299 i
k0 d 0.05948
Local noise conductivity 205.11 S/m
Thermal mean oscillator energy 1.2659 meV
Zero-point energy 58.688 meV
Evanescent Tr Im G from currents    1.729109e+09 1/m
Evanescent Tr Im G from reflection  1.729109e+09 1/m
Near-field limit                    1.730795e+09 1/m
Propagating part from body          3.5462e+03 1/m
Vacuum Tr Im G                      9.4670e+04 1/m
Ratio evanescent/vacuum 1.8265e+04
Depth supplying 90 percent 112.4 nm
THERMAL ENERGY DENSITY, 2 to 500 meV
Electric, evanescent         337.774 uJ/m3
  of which 110 to 125 meV    313.525 uJ/m3
Electric, propagating, body  0.848 uJ/m3
Electric, blackbody          3.064 uJ/m3
Evanescent/blackbody electric ratio 110.24
Spectral peak 117.4 meV
NEGLECTED EFFECTS
Magnetic/electric evanescent energy 0.13530
Height +-5 nm: mean resonant Tr Im G ratio 1.0151
Damping doubled: grid-sampled peak ratio 0.508, energy ratio 1.025
Nonlocal shift, lattice 0.44 nm: 5.3e-04 meV
Carriers 1e+17 cm^-3, mass 0.4 m_e:
  plasma energy 18.57 meV, phonon resonance shift only 0.058 meV
Axial TO lower by 1 meV, LO fixed: resonance shift -0.053 meV
Surface 10 K cooler: energy ratio 0.8569
Absorption length at 60 meV 355.8 um
all good
```
